# Titanium needed to dissolve the oxygen of a thin silica layer: a program that tests the result

```python
"""
Titanium film needed to take up all oxygen of a thin silica layer.
Result under test:
    t_Ti = 2 n_SiO2 t_ox / (n_Ti (x - x0))
t_ox    silica thickness; t_Ti  thickness of the film counted as pure Ti
n_SiO2  formula units per volume; n_Ti  Ti atoms per volume
x, x0   final and initial oxygen atoms per Ti atom
Also tested: with a convex solution free energy g(x) per metal atom,
measured from oxygen in silica coexisting with silicon, the oxide vanishes
only if the slope mu(x) = dg/dx at the final ratio is not positive.
Lengths in nm, mass densities in g/cm^3, model energies in units of kT.
"""
import numpy as np
from scipy.constants import N_A
from scipy.optimize import brentq, minimize_scalar
from scipy.special import xlogy
from pyscf.data.elements import MASSES

M_O, M_Si, M_Ti = MASSES[8], MASSES[14], MASSES[22]
M_SiO2 = M_Si + 2 * M_O
CM3_PER_NM3 = 1e-21

# Rounded bulk densities (material inputs) and the posed conditions
rho_SiO2, rho_Ti, rho_Si = 2.2, 4.5, 2.3
t_ox, x_final = 0.5, 0.5


def number_density(rho, molar_mass):
    return rho * N_A / molar_mass * CM3_PER_NM3


def ti_thickness(x, x0=0.0, rho_oxide=rho_SiO2, rho_metal=rho_Ti):
    oxygen = 2 * number_density(rho_oxide, M_SiO2) * t_ox
    return oxygen / (number_density(rho_metal, M_Ti) * (x - x0))


def ti_thickness_by_mass(x, x0=0.0):
    """Solve for the film whose final oxygen mass fraction is the target."""
    target = x * M_O / (M_Ti + x * M_O)
    oxygen_from_oxide = rho_SiO2 * t_ox * 2 * M_O / M_SiO2

    def mismatch(t):
        metal = rho_Ti * t
        oxygen = oxygen_from_oxide + metal * x0 * M_O / M_Ti
        return oxygen / (oxygen + metal) - target

    return brentq(mismatch, 1e-3, 100.0, xtol=1e-13)


n_SiO2 = number_density(rho_SiO2, M_SiO2)
n_Ti = number_density(rho_Ti, M_Ti)
n_Si = number_density(rho_Si, M_Si)
N_O = 2 * n_SiO2 * t_ox
t_Ti = ti_thickness(x_final)
t_Si = n_SiO2 * t_ox / n_Si

# Atom counting against the separate balance of masses
for x, x0 in [(0.5, 0.0), (0.4, 0.0), (0.3, 0.0), (0.5, 0.1), (1.0, 0.0)]:
    assert abs(ti_thickness(x, x0) / ti_thickness_by_mass(x, x0) - 1) < 1e-9
assert round(t_Ti, 1) == 0.8
# Silicon mass is conserved when the released silicon forms a layer
silicon_mass_in_oxide = rho_SiO2 * t_ox * (1 - 2 * M_O / M_SiO2)
assert abs(rho_Si * t_Si / silicon_mass_in_oxide - 1) < 1e-9

# Largest holes of the ideal hcp lattice, found by a search over the cell
cell = np.array([[1, 0, 0], [-0.5, np.sqrt(3) / 2, 0],
                 [0, 0, np.sqrt(8 / 3)]])
basis = np.array([[0, 0, 0], [1 / 3, 2 / 3, 1 / 2]])
shifts = np.array(np.meshgrid(*[np.arange(-2, 3)] * 3)).reshape(3, -1).T
atoms = (basis[:, None, :] + shifts[None, :, :]).reshape(-1, 3) @ cell
points = np.array(np.meshgrid(*[np.arange(12) / 12] * 3)).reshape(3, -1).T
distances = np.linalg.norm((points @ cell)[:, None, :] - atoms[None], axis=2)
nearest = distances.min(axis=1)
holes = np.flatnonzero(nearest > nearest.max() - 1e-8)
neighbours = [(distances[h] < nearest[h] + 1e-8).sum() for h in holes]
holes_per_atom = len(holes) / len(basis)
assert holes_per_atom == 1 and all(k == 6 for k in neighbours)


# Mean-field lattice-gas solvents with the atomic density of the Ti film:
# random mixing on one oxygen site per metal atom, as in bulk hcp. Ordering
# of the oxygen and the missing sites of a film a few layers thick are left out
def g(x, e, w):
    return e * x + w * x**2 / 2 + xlogy(x, x) + xlogy(1 - x, 1 - x)


def mu(x, e, w):
    return e + w * x + np.log(x / (1 - x))


def oxygen_taken_up(t, e, w):
    """Oxygen per area at the free-energy minimum, oxide supply unlimited."""
    metal = n_Ti * t
    best = minimize_scalar(lambda y: metal * g(y / metal, e, w),
                           bounds=(0, metal), method="bounded",
                           options={"xatol": 1e-10})
    return best.x


solvents = {"A": (-20.0, 30.0), "B": (-20.0, 60.0)}
model = {}
supply = np.linspace(0, N_O, 20001)
for name, (e, w) in solvents.items():
    x_eq = brentq(mu, 1e-9, 1 - 1e-9, args=(e, w))
    t_min = N_O / (n_Ti * x_eq)
    t_search = brentq(lambda t: oxygen_taken_up(t, e, w) - N_O, 0.4, 3.0)
    assert abs(t_search / t_min - 1) < 1e-5
    # Film of the counted thickness with the real, limited oxide supply
    metal = n_Ti * t_Ti
    energy = metal * g(supply / metal, e, w)
    left = 1 - supply[np.argmin(energy)] / N_O
    expected_left = max(0.0, 1 - x_eq / x_final)
    assert abs(left - expected_left) < 1e-4  # grid spacing is 5e-5
    assert (left < 1e-12) == (mu(x_final, e, w) <= 0)
    model[name] = (g(x_final, e, w), mu(x_final, e, w), x_eq, left, t_min)
# Negative total free energy does not ensure complete removal
assert model["B"][0] < 0 and model["B"][3] > 0.1

print(f"Silica density (input): {rho_SiO2:.1f} g/cm^3")
print(f"Titanium density (input): {rho_Ti:.1f} g/cm^3")
print(f"Silicon density (input): {rho_Si:.1f} g/cm^3")
print(f"Silica thickness (input): {t_ox:.1f} nm")
print(f"Final O/Ti ratio (input): {x_final:.1f}")
print(f"Molar mass SiO2: {M_SiO2:.2f} g/mol")
print(f"Molar mass Ti: {M_Ti:.2f} g/mol")
print(f"Molar mass Si: {M_Si:.2f} g/mol")
print(f"SiO2 formula units per volume: {n_SiO2:.2f} nm^-3")
print(f"Ti atoms per volume: {n_Ti:.2f} nm^-3")
print(f"Si atoms per volume in silicon: {n_Si:.2f} nm^-3")
print(f"Oxygen per area in the silica: {N_O:.2f} nm^-2")
print(f"Ti atoms per area needed: {N_O / x_final:.2f} nm^-2")
print(f"Ti thickness needed: {t_Ti:.3f} nm")
print(f"Ti thickness needed: {10 * t_Ti:.2f} angstrom")
print(f"Ti thickness from mass balance: "
      f"{ti_thickness_by_mass(x_final):.3f} nm")
print(f"Ti to silica thickness ratio: {t_Ti / t_ox:.3f}")
print(f"Oxygen atomic fraction at this ratio: "
      f"{x_final / (1 + x_final):.3f}")
print(f"Octahedral holes per hcp atom: {holes_per_atom:.0f}")
print(f"Thickness of released silicon: {t_Si:.3f} nm")
print(f"Ti thickness for final ratio 0.4: {ti_thickness(0.4):.3f} nm")
print(f"Ti thickness for final ratio 0.3: {ti_thickness(0.3):.3f} nm")
print(f"Ti thickness, initial ratio 0.1, final 0.5: "
      f"{ti_thickness(0.5, 0.1):.3f} nm")
print(f"Ti thickness if 0.5 is misread as atomic fraction (ratio 1): "
      f"{ti_thickness(1.0):.3f} nm")
low = ti_thickness(0.5, 0, 0.9 * rho_SiO2, 1.1 * rho_Ti)
high = ti_thickness(0.5, 0, 1.1 * rho_SiO2, 0.9 * rho_Ti)
print(f"Ti thickness, silica density -10%, Ti density +10%: {low:.3f} nm")
print(f"Ti thickness, silica density +10%, Ti density -10%: {high:.3f} nm")
for name, (e, w) in solvents.items():
    total, slope, x_eq, left, t_min = model[name]
    print(f"Solvent {name}: e = {e:.0f} kT, w = {w:.0f} kT (inputs)")
    print(f"Solvent {name}: g(0.5) = {total:.3f} kT per metal atom")
    print(f"Solvent {name}: mu(0.5) = {slope:.3f} kT per oxygen atom")
    print(f"Solvent {name}: ratio where mu = 0: {x_eq:.4f}")
    print(f"Solvent {name}: oxide left by the {t_Ti:.3f} nm film: "
          f"{100 * left:.1f} %")
    print(f"Solvent {name}: smallest film removing all oxide: "
          f"{t_min:.3f} nm")
print("all assertions hold")
```

Running it gives:

```
Silica density (input): 2.2 g/cm^3
Titanium density (input): 4.5 g/cm^3
Silicon density (input): 2.3 g/cm^3
Silica thickness (input): 0.5 nm
Final O/Ti ratio (input): 0.5
Molar mass SiO2: 60.08 g/mol
Molar mass Ti: 47.87 g/mol
Molar mass Si: 28.09 g/mol
SiO2 formula units per volume: 22.05 nm^-3
Ti atoms per volume: 56.61 nm^-3
Si atoms per volume in silicon: 49.32 nm^-3
Oxygen per area in the silica: 22.05 nm^-2
Ti atoms per area needed: 44.10 nm^-2
Ti thickness needed: 0.779 nm
Ti thickness needed: 7.79 angstrom
Ti thickness from mass balance: 0.779 nm
Ti to silica thickness ratio: 1.558
Oxygen atomic fraction at this ratio: 0.333
Octahedral holes per hcp atom: 1
Thickness of released silicon: 0.224 nm
Ti thickness for final ratio 0.4: 0.974 nm
Ti thickness for final ratio 0.3: 1.298 nm
Ti thickness, initial ratio 0.1, final 0.5: 0.974 nm
Ti thickness if 0.5 is misread as atomic fraction (ratio 1): 0.389 nm
Ti thickness, silica density -10%, Ti density +10%: 0.637 nm
Ti thickness, silica density +10%, Ti density -10%: 0.952 nm
Solvent A: e = -20 kT, w = 30 kT (inputs)
Solvent A: g(0.5) = -6.943 kT per metal atom
Solvent A: mu(0.5) = -5.000 kT per oxygen atom
Solvent A: ratio where mu = 0: 0.6465
Solvent A: oxide left by the 0.779 nm film: 0.0 %
Solvent A: smallest film removing all oxide: 0.602 nm
Solvent B: e = -20 kT, w = 60 kT (inputs)
Solvent B: g(0.5) = -3.193 kT per metal atom
Solvent B: mu(0.5) = 10.000 kT per oxygen atom
Solvent B: ratio where mu = 0: 0.3441
Solvent B: oxide left by the 0.779 nm film: 31.2 %
Solvent B: smallest film removing all oxide: 1.132 nm
all assertions hold
```
